# Rectified Sheath Voltage Without a Blocking Capacitor: Comment on an Argument: a numerical check

```python
"""
Result under test: two equal electrodes with resistive sheaths, one grounded and
one driven by V = V0 sin(theta) WITHOUT a blocking capacitor, have a mean plasma
potential that exceeds the floating drop Vf by
    rise = Te <ln cosh(V/(2 Te))> = V0/pi - Te ln2 + pi Te^2/(6 V0) + ...
Te: electron temperature in volts; Vp: plasma potential at the sheath edge
relative to ground; f: driven electrode's fraction of the total electrode area;
Vdc: mean voltage of the driven electrode (self-bias).
Currents from plasma to electrode are positive.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

pi = np.pi
e, me, eps0 = const.e, const.m_e, const.epsilon_0

# Example inputs (SI inside the program, Te in volts)
V0, Te, freq = 200.0, 3.0, 40e3
n_edge = 5e16
ion_mass = (14.007 + 15.999) * const.atomic_mass
gap, pressure_mTorr, gas_temp = 0.05, 10.0, 300.0
sigma_en, sigma_in, gamma_se = 1e-19, 5e-19, 0.1   # rough assumed values

u_bohm = np.sqrt(e * Te / ion_mass)
v_mean = np.sqrt(8 * e * Te / (pi * me))
Ji = e * n_edge * u_bohm
Je0 = e * n_edge * v_mean / 4
Vf = 0.5 * Te * np.log(ion_mass / (2 * pi * me))

# Retarded electron flux: integrate the Maxwellian over electrons passing barrier U
v_th = np.sqrt(e * Te / me)
for barrier in (0.0, 2.0, 5.0):
    integral = quad(lambda x: x * np.exp(-x * x / 2) / np.sqrt(2 * pi),
                    np.sqrt(2 * barrier), 40, epsabs=1e-13)[0]
    assert abs(v_th * integral / (v_mean / 4 * np.exp(-barrier)) - 1) < 1e-7

# Floating drop: zero of the net current to an isolated surface
Vf_root = brentq(lambda U: Ji - Je0 * np.exp(-U / Te), 0, 20 * Te)
assert abs(Vf_root - Vf) < 1e-8

theta = 2 * pi * np.arange(2000) / 2000


def balance_waveform(amplitude, ion_current=Ji):
    """Plasma potential found by root search from zero total current."""
    result = []
    for V in amplitude * np.sin(theta):
        def total(Vp):
            return (2 * ion_current - Je0 * np.exp(-Vp / Te)
                    - Je0 * np.exp(-(Vp - V) / Te))
        low = max(0.0, V)
        result.append(brentq(total, low, low + 20 * Te, xtol=1e-11))
    return np.array(result)


V_drive = V0 * np.sin(theta)
Vp = balance_waveform(V0)
Vp_formula = Vf + V_drive / 2 + Te * np.log(np.cosh(V_drive / (2 * Te)))
assert np.max(np.abs(Vp - Vp_formula)) < 1e-7
rise = Vp.mean() - Vf
driven_drop = (Vp - V_drive).mean()
assert abs(driven_drop - Vp.mean()) < 1e-8

# Large-drive expansion, bounds and small-drive law
a = V0 / Te
expansion = V0 / pi - Te * np.log(2) + Te * pi / (6 * a)
next_term = Te * 7 * pi**3 / (360 * a**3)
assert abs(rise - expansion - next_term) < 1e-6
table = []
for ratio in (1, 3, 10, 30, 100):
    r = balance_waveform(ratio * Te).mean() - Vf
    assert ratio * Te / pi - Te * np.log(2) < r < ratio * Te / pi
    assert r > 0
    table.append((ratio, r / Te, r / (ratio * Te / pi)))
small = balance_waveform(0.2 * Te).mean() - Vf
assert abs(small / ((0.2 * Te)**2 / (16 * Te)) - 1) < 2e-3

# A constant change of ion flux moves the floating drop but not the rise
half_flux_rise = balance_waveform(V0, Ji / 2).mean() - (Vf + Te * np.log(2))
assert abs(half_flux_rise - rise) < 1e-7

# Unequal areas, and the action of a large blocking capacitor
phase = 2 * pi * (np.arange(20000) + 0.5) / 20000


def state(f, Vdc):
    """Mean rise at ground and mean driven current / driven ion current."""
    V = Vdc + V0 * np.sin(phase)
    potential = Vf + Te * np.logaddexp(np.log(1 - f), np.log(f) + V / Te)
    ground = Ji - Je0 * np.exp(-potential / Te)
    driven = Ji - Je0 * np.exp(-(potential - V) / Te)
    assert np.max(np.abs((1 - f) * ground + f * driven)) < 1e-8 * Ji
    return potential.mean() - Vf, driven.mean() / Ji


def self_bias(f):
    return brentq(lambda b: state(f, b)[1], -1.2 * V0, 1.2 * V0, xtol=1e-10)


bias_equal = self_bias(0.5)
assert abs(bias_equal) < 1e-6
rise_equal_cap = state(0.5, bias_equal)[0]
assert abs(rise_equal_cap - rise) < 1e-6

f = 0.25
second_order = 5 * Te**2 / V0       # size of the terms left out of the formulas
rise_direct, dc_current = state(f, 0.0)
assert abs(rise_direct - V0 / pi - Te / 2 * np.log(f * (1 - f))) < second_order
assert abs(dc_current - (2 * f - 1) / (2 * f)) < 2 * Te / V0
bias = self_bias(f)
bias_formula = -V0 * np.cos(pi * f) + Te * np.log((1 - f) / f)
assert abs(bias - bias_formula) < second_order
rise_cap = state(f, bias)[0]
rise_cap_formula = (V0 / pi * (np.sin(pi * f) - pi * f * np.cos(pi * f))
                    + Te * np.log(1 - f))
assert abs(rise_cap - rise_cap_formula) < second_order

# Neglected displacement current: collisionless Bohm-sheath capacitance
omega = 2 * pi * freq


def capacitance(U):
    x = U / Te
    field = np.sqrt(2 * e * n_edge * Te / eps0
                    * (np.sqrt(1 + 2 * x) - 2 + np.exp(-x)))
    return e * n_edge * (1 / np.sqrt(1 + 2 * x) - np.exp(-x)) / field


def circuit(t, y):
    V = V0 * np.sin(omega * t)
    dV = V0 * omega * np.cos(omega * t)
    U1, U2 = y[0], y[0] - V
    C1, C2 = capacitance(U1), capacitance(U2)
    conduction = 2 * Ji - Je0 * (np.exp(-U1 / Te) + np.exp(-U2 / Te))
    return [(C2 * dV - conduction) / (C1 + C2)]


period = 1 / freq
times = period * (1 + np.arange(8000) / 8000)
solution = solve_ivp(circuit, (0, 2 * period), [Vf], method="Radau",
                     t_eval=times, rtol=1e-8, atol=1e-7, max_step=period / 400)
assert solution.success
V_t = V0 * np.sin(omega * times)
Vp_t = Vf + Te * (np.logaddexp(0, V_t / Te) - np.log(2))
deviation = solution.y[0] - Vp_t
dV_t = V0 * omega * np.cos(omega * times)
dU1 = dV_t / (1 + np.exp(-V_t / Te))
dU2 = dU1 - dV_t
U1, U2 = Vp_t, Vp_t - V_t
disp_ratio = np.max(np.abs(capacitance(U1) * dU1
                           + capacitance(U2) * dU2)) / (2 * Ji)
max_dev = np.max(np.abs(deviation))
mean_shift = deviation.mean()
assert abs(max_dev / (Te * disp_ratio) - 1) < 0.25
assert abs(mean_shift) < Te * disp_ratio

# Other neglected effects, sized for the example
debye = np.sqrt(eps0 * Te / (e * n_edge))


def child_width(U):
    return np.sqrt(2) / 3 * debye * (2 * U / Te)**0.75


edge_speed = 0.75 * (child_width(U1) / U1 * dU1 + child_width(U2) / U2 * dU2)
motion_ratio = np.max(np.abs(edge_speed)) / (2 * u_bohm)
sheath = child_width(Vp.max())
transit = 3 * sheath / np.sqrt(2 * e * Vp.max() / ion_mass)
gas_density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_temp)
collision_rate = gas_density * sigma_en * v_mean
bulk_drop = Ji * me * collision_rate * gap / (n_edge * e**2)
ion_path = 1 / (gas_density * sigma_in)
emission_shift = Te * np.log(1 + gamma_se / 2)
assert disp_ratio < 0.3 and motion_ratio < 0.3
assert omega * transit < 0.3 and bulk_drop < Te and sheath < gap / 10

print(f"Drive amplitude V0 = {V0:.0f} V")
print(f"Electron temperature Te = {Te:.1f} eV")
print(f"Drive frequency = {freq/1e3:.0f} kHz")
print(f"Sheath-edge density = {n_edge/1e6:.1e} cm^-3")
print(f"NO+ mass = {ion_mass/const.atomic_mass:.3f} u")
print(f"Pressure = {pressure_mTorr:.0f} mTorr, gas at {gas_temp:.0f} K")
print(f"Electrode gap = {gap*100:.0f} cm")
print(f"Bohm speed = {u_bohm/1e3:.3f} km/s")
print(f"Mean electron speed = {v_mean/1e3:.0f} km/s")
print(f"Ion current density = {Ji/10:.3f} mA/cm^2")
print(f"Electron saturation current density = {Je0/10:.1f} mA/cm^2")
print(f"Floating drop Vf = {Vf:.3f} V")
print(f"Plasma potential minimum = {Vp.min():.3f} V")
print(f"Plasma potential maximum = {Vp.max():.3f} V")
print(f"Mean plasma potential = {Vp.mean():.3f} V")
print(f"Mean drop at driven electrode = {driven_drop:.3f} V")
print(f"Mean rise above Vf = {rise:.4f} V")
print(f"V0/pi = {V0/pi:.4f} V")
print(f"Te ln2 = {Te*np.log(2):.4f} V")
print(f"pi Te^2/(6 V0) = {pi*Te**2/(6*V0):.4f} V")
print(f"Three-term expansion = {expansion:.4f} V")
for ratio, scaled, fraction in table:
    print(f"V0/Te={ratio}: rise/Te={scaled:.4f}, rise/(V0/pi)={fraction:.4f}")
print(f"Equal areas, capacitor: |self-bias| = {abs(bias_equal):.4f} V")
print(f"Equal areas, capacitor: mean rise = {rise_equal_cap:.4f} V")
print(f"Unequal case: driven area fraction f = {f:.2f}")
print(f"f case, direct: rise at each sheath = {rise_direct:.2f} V")
print(f"f case, direct: dc current/driven ion current = {dc_current:.3f}")
print(f"f case, capacitor: self-bias = {bias:.2f} V")
print(f"f case, self-bias from formula = {bias_formula:.2f} V")
print(f"f case, capacitor: grounded-side rise = {rise_cap:.2f} V")
print(f"f case, grounded-side formula = {rise_cap_formula:.2f} V")
print(f"f case, capacitor: driven-side rise = {rise_cap-bias:.2f} V")
print(f"Peak displacement/ion current (both sheaths) = {disp_ratio:.4f}")
print(f"Largest Vp change by displacement = {max_dev:.3f} V")
print(f"Size of mean Vp change by displacement = {abs(mean_shift):.4f} V")
print(f"Peak net edge motion/Bohm flux (Child law) = {motion_ratio:.3f}")
print(f"Rough Vp change by edge motion = {-Te*np.log(1-motion_ratio):.2f} V")
print(f"Largest sheath width (Child law) = {sheath*1e3:.2f} mm")
print(f"omega times ion transit time (Child law) = {omega*transit:.3f}")
print(f"Assumed electron-gas cross-section = {sigma_en*1e4:.0e} cm^2")
print(f"Rough bulk resistive drop = {bulk_drop:.3f} V")
print(f"Assumed ion-gas cross-section = {sigma_in*1e4:.0e} cm^2")
print(f"Ion mean free path = {ion_path*1e3:.1f} mm")
print(f"Assumed secondary yield = {gamma_se:.1f}")
print(f"Vp change if only one sheath emits = {emission_shift:.3f} V")
print("all good")
```

Running it gives:

```
Drive amplitude V0 = 200 V
Electron temperature Te = 3.0 eV
Drive frequency = 40 kHz
Sheath-edge density = 5.0e+10 cm^-3
NO+ mass = 30.006 u
Pressure = 10 mTorr, gas at 300 K
Electrode gap = 5 cm
Bohm speed = 3.106 km/s
Mean electron speed = 1159 km/s
Ion current density = 2.488 mA/cm^2
Electron saturation current density = 232.1 mA/cm^2
Floating drop Vf = 13.608 V
Plasma potential minimum = 11.528 V
Plasma potential maximum = 211.528 V
Mean plasma potential = 75.214 V
Mean drop at driven electrode = 75.214 V
Mean rise above Vf = 61.6061 V
V0/pi = 63.6620 V
Te ln2 = 2.0794 V
pi Te^2/(6 V0) = 0.0236 V
Three-term expansion = 61.6061 V
V0/Te=1: rise/Te=0.0606, rise/(V0/pi)=0.1905
V0/Te=3: rise/Te=0.4546, rise/(V0/pi)=0.4760
V0/Te=10: rise/Te=2.5430, rise/(V0/pi)=0.7989
V0/Te=30: rise/Te=8.8736, rise/(V0/pi)=0.9292
V0/Te=100: rise/Te=31.1431, rise/(V0/pi)=0.9784
Equal areas, capacitor: |self-bias| = 0.0000 V
Equal areas, capacitor: mean rise = 61.6061 V
Unequal case: driven area fraction f = 0.25
f case, direct: rise at each sheath = 61.18 V
f case, direct: dc current/driven ion current = -0.979
f case, capacitor: self-bias = -138.02 V
f case, self-bias from formula = -138.13 V
f case, capacitor: grounded-side rise = 8.86 V
f case, grounded-side formula = 8.80 V
f case, capacitor: driven-side rise = 146.88 V
Peak displacement/ion current (both sheaths) = 0.0183
Largest Vp change by displacement = 0.055 V
Size of mean Vp change by displacement = 0.0001 V
Peak net edge motion/Bohm flux (Child law) = 0.053
Rough Vp change by edge motion = 0.16 V
Largest sheath width (Child law) = 1.11 mm
omega times ion transit time (Child law) = 0.023
Assumed electron-gas cross-section = 1e-15 cm^2
Rough bulk resistive drop = 0.033 V
Assumed ion-gas cross-section = 5e-15 cm^2
Ion mean free path = 6.2 mm
Assumed secondary yield = 0.1
Vp change if only one sheath emits = 0.146 V
all good
```
